# Margin comments on ballistic phonon conductance: counting modes with one, two and four strings

**The statement under comment.** Two heat baths at $T$ and $T+\delta T$ are joined by a perfect conductor, and $G$ is the heat current divided by $\delta T$ for $\delta T\to0$. Let $M(\omega)$ be the number of modes that carry energy forward at angular frequency $\omega$. For one branch $\omega=vk$, with width $W$ in two dimensions and area $A$ in three,

| | $M(\omega)$ | $G$ |
|---|---|---|
| 1D | $1$ | $G_1=\dfrac{\pi^2k_B^2T}{3h}$ |
| 2D | $\dfrac{W\omega}{\pi v}$ | $G_2=\dfrac{3\zeta(3)\,W k_B^3T^2}{\pi^2\hbar^2v}$ |
| 3D | $\dfrac{A\omega^2}{4\pi v^2}$ | $G_3=\dfrac{\pi^2A k_B^4T^3}{30\,\hbar^3v^2}$ |

Here $h=2\pi\hbar$. The premises are harmonic waves, no scattering between the baths, and wide conductors in the 2D and 3D rows.

**"Each mode contributes equally": where the velocity goes.** A mode with group velocity $v_g=d\omega/dk>0$ carries the current $\int \frac{dk}{2\pi}\,v_g\,\hbar\omega\,n(\omega,T)$, with $n$ the Bose function. Since $v_g\,dk=d\omega$, the velocity cancels for any dispersion that rises with $k$. With $x=\hbar\omega/k_BT$, the derivative with respect to $T$ gives

$$G=\frac{k_B^2T}{h}\int_0^\infty M\,w(x)\,dx,\qquad w(x)=\frac{x^2e^x}{(e^x-1)^2}=\frac{x^2}{4\sinh^2(x/2)} .$$

The speed $v$ in $G_2$ and $G_3$ therefore enters through $M$, the count, and not through the current per mode.

**"The integral is standard": one formula for all rows.** Expand $e^x/(e^x-1)^2=\sum_{j\ge1}j\,e^{-jx}$ and integrate term by term, for $s\ge0$:

$$\int_0^\infty x^s\,w(x)\,dx=\Gamma(3+s)\,\zeta(2+s).$$

For $s=0,1,2$ this is $\pi^2/3$, $6\zeta(3)$ and $4\pi^4/15$. Inserting the three counts yields the table.

## The smallest model

**Two strings.** Take two parallel strings at spacing $b$, each with tension $\tau$ and mass per length $\mu$, so that $v^2=\tau/\mu$. Join them along their whole length by an elastic tie of stiffness $\tau/b^2$ per length. Their displacements obey

$$\ddot u_1=v^2u_1''-\frac{v^2}{b^2}(u_1-u_2),\qquad \ddot u_2=v^2u_2''-\frac{v^2}{b^2}(u_2-u_1).$$

The tie matrix $\begin{pmatrix}1&-1\\-1&1\end{pmatrix}$ has the eigenvalues $\lambda=0$ and $2$. Hence $\omega^2=v^2k^2+\lambda v^2/b^2$: the strings move together from zero frequency upwards, and against each other from $\omega_1=\sqrt2\,v/b$ upwards. The count is a staircase with two steps, $M=1$ below $\omega_1$ and $M=2$ above.

**The conductance in closed form.** A mode that opens at $x_c=\hbar\omega_c/k_BT$ contributes $k_B^2T/h$ times

$$F(x_c)=\int_{x_c}^\infty w\,dx=\frac{x_c^2}{e^{x_c}-1}-2x_c\ln(1-e^{-x_c})+2\,\mathrm{Li}_2(e^{-x_c}),$$

where $\mathrm{Li}_2(z)=\sum_{j\ge1}z^j/j^2$. Because $F(0)=\pi^2/3$, the two strings have

$$\frac{G}{G_1}=1+\frac{3}{\pi^2}F\!\left(\frac{\sqrt2\,\hbar v}{b\,k_BT}\right).$$

This ratio rises from 1 in the cold limit to 2 in the hot limit.

**Four strings.** Place four strings at the corners of a square of side $b$ and tie each to its two neighbours. The eigenvalues are $\lambda=0,2,2,4$, so with $y=\hbar v/(b\,k_BT)$

$$\frac{G}{G_1}=1+\frac{3}{\pi^2}\left[2F(\sqrt2\,y)+F(2y)\right].$$

One, two and four strings are thus the smallest members of the 1D, 2D and 3D families.

**From two strings to a strip.** For $N$ strings in a row, the vectors $u_j\propto\cos[\pi m(j-\tfrac12)/N]$ with $m=0,\dots,N-1$ diagonalise the ties, and $\lambda_m=4\sin^2(\pi m/2N)$. Let $W=Nb$. For $m\ll N$ the modes open at $\omega_m=\pi mv/W$, which are the cutoffs of a continuous strip with free edges. For $N=2$ the first cutoff is $2\sqrt2\,v/W$ in place of $\pi v/W$.

**From the strip to the general law.** The strip has $G/G_1=(3/\pi^2)\sum_{m\ge0}F(m\theta)$ with $\theta=\pi\hbar v/(Wk_BT)$. The Euler–Maclaurin formula, with $F'(0)=-1$, gives for small $\theta$

$$\sum_{m=0}^\infty F(m\theta)=\frac{6\zeta(3)}{\theta}+\frac{\pi^2}{6}+\frac{\theta}{12}+\dots$$

The first term is $G_2$. The second is half of $G_1$: the uniform mode $m=0$ sits at the end of the ladder, and the integral credits it with half a step.

**Numbers.** Let the model strings have an assumed spacing of 10 nm and the speed $v=$ 6070 m/s, the transverse speed derived for sapphire below. The strip has $W=2b$. All conductances are in units of $G_1$ at the same temperature.

| $T$ (K) | $\hbar\omega_1/k_BT$ | two strings | strip, free edges | 2D law $G_2$ | four strings |
|---|---|---|---|---|---|
| 0.5 | 13.1 | 1.00 | 1.00 | 0.151 | 1.00 |
| 2 | 3.28 | 1.23 | 1.20 | 0.602 | 1.55 |
| 8 | 0.819 | 1.76 | 2.93 | 2.41 | 3.17 |

In the first row the 2D law falls below one quantum, although the uniform mode still carries a full one. In the last row the law exceeds 2, which two strings cannot reach because their staircase has ended. The $T^2$ law therefore needs many open steps and many more still closed: $\pi v/W\ll k_BT/\hbar\ll 2v/b$.

## Comments on the counts

**"$W\omega/\pi v$": is it $\pi$ or $2\pi$?** With periodic edges the transverse wavenumbers are $2\pi m/W$, and both signs of $m$ count, between $-k$ and $k$. With free edges they are $\pi m/W$, and $m\ge0$ counts, between $0$ and $k$. Both ways give $Wk/\pi$ to leading order.

**"$A\omega^2/4\pi v^2$": a disc, not a sphere.** The transverse wavevectors fill a disc of radius $k$, so $M=A\,\pi k^2/(2\pi)^2$. For a square of side $W$ with free sides, the modes are the points $m,n\ge0$ with $m^2+n^2<R^2$ and $R=W\omega/\pi v$. Give each point a unit square centred on it. These squares cover the quarter disc, a half-unit border along each axis and a corner, so the smooth part of the count is

$$M\simeq\frac{\pi R^2}{4}+R+\frac14 .$$

At $R=$ 100.5 a direct count gives 8040 modes and this expression 8033. The term $R$ is the 2D count for width $W$. The smooth count thus gives $G=G_3+G_2+G_1/4$.

**"Equivalently, heat capacity times velocity": with which factor?** Let $C$ be the heat capacity of the branch per length, area or volume. The current counts forward waves, weighted by the cosine of their angle to the axis. Averaging this weight over all directions, with zero for backward waves, gives

$$G_1=\tfrac12Cv,\qquad \frac{G_2}{W}=\frac1\pi Cv,\qquad \frac{G_3}{A}=\tfrac14Cv .$$

With $C=3\zeta(3)k_B^3T^2/(\pi\hbar^2v^2)$ in 2D and $C=2\pi^2k_B^4T^3/(15\hbar^3v^3)$ in 3D, the table follows again. Two branches with $v$ replaced by the speed of light turn $G_3/A$ into $4\sigma T^3$, the derivative of the Stefan–Boltzmann law.

**"A flexural branch gives $T^{3/2}$."** Let $\omega=\beta k^2$ in a wide sheet. The count is still $Wk/\pi$, now equal to $(W/\pi)\sqrt{\omega/\beta}$. The integral with $s=1/2$ gives

$$G_{\rm flex}=\frac{W k_B^2T}{2\pi^2\hbar}\sqrt{\frac{k_BT}{\hbar\beta}}\;\Gamma(\tfrac72)\,\zeta(\tfrac52),$$

with $\Gamma(\tfrac72)\zeta(\tfrac52)=$ 4.46. Its ratio to $G_2$ varies as $T^{-1/2}$, so its share grows on cooling as long as many transverse modes remain open.

**"The 1D plateau sets in below about $\hbar v/W$": plateau of what?** The plateau is in $G/T$; $G$ itself stays proportional to $T$. In the free strip, three temperatures give the word "about" a meaning:

- The laws $G_1$ and $G_2$ cross at $k_BT=\dfrac{\pi^3}{18\zeta(3)}\dfrac{\hbar v}{W}=$ 1.43 $\hbar v/W$.
- At $k_BT=\hbar v/W$ the first excited mode still adds a fraction 0.246 of $G_1$.
- That fraction falls to one hundredth at $k_BT=$ 0.404 $\hbar v/W$.

For two strings with $W=2b$, the one-hundredth point lies at $k_BT=$ 0.364 $\hbar v/W$. The difference is the ratio of the first cutoffs, $2\sqrt2$ to $\pi$.

## The sapphire contact

**Speeds from compiled data.** The hexagonal cell of corundum has $a=$ 4.7589 Å and $c=$ 12.991 Å (Lallet 2009) and holds six formula units Al₂O₃. With atomic masses of 26.982 amu and 15.999 amu, the density is $\rho=$ 3990 kg/m³. Along the $c$ axis there is one longitudinal branch with $v_L=\sqrt{C_{33}/\rho}$ and two transverse ones with $v_T=\sqrt{C_{44}/\rho}$. The compiled values $C_{33}=$ 500.9 GPa and $C_{44}=$ 146.8 GPa (Oses 2018) give $v_L=$ 1.12 × 10⁴ m/s and $v_T=$ 6070 m/s. Two simplifications define the model: these compiled inputs are used unchanged at 2 K, and each branch keeps its $c$-axis speed in every direction.

**Which row of the table applies?** The contact is a square of side 1000 nm, that is 1 µm². For the transverse branches $Wk_BT/\hbar v_T=$ 43.2, so many modes are open and the 3D row applies.

**The conductance.** Branches add as $1/v^2$:

$$G=\frac{\pi^2Ak_B^4T^3}{30\,\hbar^3}\left(\frac1{v_L^2}+\frac2{v_T^2}\right).$$

The result is 5.08 × 10⁻⁹ W/K, which equals 2680 times $G_1$ at the same temperature. The two transverse branches supply a fraction 0.872 of it, because slower waves fit more transverse wavevectors under a given frequency.

**What the sides would add.** For a scalar wave of speed $v_T$ in a square guide of this size with free sides, the border term of the smooth count adds the fraction

$$\frac{G_2}{G_3}=\frac{90\,\zeta(3)}{\pi^4}\,\frac{\hbar v_T}{Wk_BT},$$

here 0.0257.

**How cold for one quantum?** In the same scalar guide, the modes $(1,0)$, $(0,1)$ and $(1,1)$ open at $\pi v_T/W$, twice, and at $\sqrt2\,\pi v_T/W$. This is the pattern of the four strings, $1:1:\sqrt2$. Together they add one hundredth of $G_1$ at $T=$ 0.0168 K. Between this temperature and 2 K the guide passes from the one-mode row of the table to the 3D row.